# The Dirac $1s$ moment $\langle r^{-2}\rangle$ and self-adjointness of the point-Coulomb Hamiltonian: test program

```python
# Dirac-Coulomb problem, nu = Z*alpha < 1, gamma = sqrt(kappa^2 - nu^2).
# Under test: <1/r^2>_1s = 2 Z^2/[gamma(2 gamma-1)] (a.u.) for gamma > 1/2, infinite otherwise;
# <p^2> = Z^2 + nu^2 <1/r^2>; int 2PQ/r^2 = -nu <1/r^2>; the irregular solution r^-gamma is
# square integrable only for gamma < 1/2, where a family of self-adjoint extensions
# P ~ A r^gamma + B r^-gamma appears.
# Internal units: x = r/(reduced Compton length), eps = E/mc^2, w = 1 - eps, W = -V/mc^2:
#   P' = -kappa P/x + (1+eps+W) Q,   Q' = kappa Q/x + (1-eps-W) P.
import numpy as np, sympy as sp, mpmath as mp
from math import sqrt, log, exp, pi, sin, hypot
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma as G
from scipy.constants import alpha, physical_constants as pc

a0 = pc['Bohr radius'][0]*1e10
mc2 = pc['electron mass energy equivalent in MeV'][0]*1e6
lc = alpha*a0
gam = lambda nu: sqrt(1 - nu*nu)
inv_x2 = lambda nu: 2*nu**2/(gam(nu)*(2*gam(nu) - 1))
close = lambda a, b, tol: abs(a - b) <= tol*abs(b)

# symbolic: exact solutions for both exponents, indicial roots, weak-field series
x, n_, u = sp.symbols('x nu u', positive=True)
s, k_ = sp.symbols('s kappa', real=True)
P = x**s*sp.exp(-n_*x); Q = (s - 1)/n_*P
for res in (sp.diff(P, x) - P/x - (1 + s + n_/x)*Q, sp.diff(Q, x) + Q/x - (1 - s - n_/x)*P):
    red = sp.simplify(sp.expand(res/P)).subs({s: (1 - u**2)/(1 + u**2), n_: 2*u/(1 + u**2)})
    assert sp.simplify(red) == 0          # s^2 + nu^2 = 1, s of either sign
assert sp.expand((s*sp.eye(2) - sp.Matrix([[-k_, n_], [-n_, k_]])).det() - (s**2 - k_**2 + n_**2)) == 0
gs = sp.sqrt(1 - n_**2)
ser = sp.series(1/(gs*(2*gs - 1)), n_, 0, 6).removeO()
assert sp.expand(ser - (1 + 3*n_**2/2 + sp.Rational(17, 8)*n_**4)) == 0

def ground(nu, R_ang):
    """kappa=-1 ground state, uniformly charged sphere, by shooting; gamma is never used.
    Returns eps, <1/x>, <1/x^2>, <p^2>, int 2PQ/x^2."""
    R = R_ang/lc
    def rhs(t, y, w, full):
        xx = exp(t); q = xx/R
        xW = nu if q >= 1 else 0.5*nu*q*(3 - q*q)
        p, d = y[0], y[1]
        pt = p + (xx*(2 - w) + xW)*d
        dt = -d + (xx*w - xW)*p
        if not full:
            return [pt, dt]
        rho = p*p + d*d
        return [pt, dt, xx*rho, rho, rho/xx, ((pt - p)**2 + (dt - d)**2 + 2*d*d)/xx, 2*p*d/xx]
    def pieces(w, full):
        x0 = 1e-6*R; q0 = (w - 1.5*nu/R)*x0/3
        y = [1.0, q0] + ([x0/3, 0.5, 1/x0, q0*q0/x0, q0/x0] if full else [])
        for t1, t2 in ((log(x0), log(R)), (log(R), -log(nu))):
            y = solve_ivp(rhs, (t1, t2), y, method='DOP853', rtol=1e-10, atol=1e-300,
                          args=(w, full)).y[:, -1]
        z = [1.0, -sqrt(w/(2 - w))] + ([0.0]*5 if full else [])
        z = solve_ivp(rhs, (log(40/sqrt(w*(2 - w))), -log(nu)), z, method='DOP853',
                      rtol=1e-10, atol=1e-10, args=(w, full)).y[:, -1]
        return y, z
    def mismatch(w):
        y, z = pieces(w, False)
        return (y[0]*z[1] - y[1]*z[0])/hypot(y[0], y[1])/hypot(z[0], z[1])
    w = brentq(mismatch, 0.3*nu*nu, nu*nu, xtol=1e-14)
    y, z = pieces(w, True)
    I = y[2:] - (y[0]/z[0])**2*z[2:]
    return (1 - w, *(I[1:]/I[0]))

print(f"alpha = {alpha:.10f}, mc^2 = {mc2:.2f} eV, a0 = {a0:.7f} A, hbar/mc = {lc:.6e} A")
nuc = sqrt(3)/2; Zc = nuc/alpha
print(f"critical nu = {nuc:.6f}, critical Z = {Zc:.4f}")
for Z, R in ((20, 1e-15), (76, 1e-18), (100, 1e-28), (110, 1e-43)):
    nu = Z*alpha; g = gam(nu)
    e, m1, m2, p2, hf = ground(nu, R)
    assert close(1 - e, 1 - g, 1e-7) and close(m1, nu/g, 1e-7)
    assert close(m2, inv_x2(nu), 1e-6)       # sphere leaves a remainder ~ R^(2 gamma-1) < 1e-7
    assert close(p2, nu**2*(1 + inv_x2(nu)), 1e-6) and close(hf, -nu*inv_x2(nu), 1e-6)
    print(f"Z={Z}, R={R:.0e} A: <1/r^2> shooting {m2/lc**2:.6e}, formula {inv_x2(nu)/lc**2:.6e} A^-2")
assert close(inv_x2((Zc - 0.01)*alpha), 2*nuc**2/(sqrt(3)*alpha*0.01), 1e-3)

def decaying(nu, kap, eps, xmin):
    """Solution decaying at infinity, integrated inward in t = ln x (point nucleus)."""
    def f(t, y):
        xx = exp(t)
        return [-kap*y[0] + (xx*(1 + eps) + nu)*y[1], kap*y[1] + (xx*(1 - eps) - nu)*y[0]]
    e = complex(eps); tmax = log(30/np.sqrt(1 - e*e).real)
    y0 = np.array([1, -np.sqrt(1 - e)/np.sqrt(1 + e)], complex)
    return solve_ivp(f, (tmax, log(xmin)), y0, method='DOP853', rtol=1e-11, atol=1e-12,
                     dense_output=True).sol, tmax
xg, wg = np.polynomial.legendre.leggauss(12)
def glint(f, t1, t2, panels):
    ed = np.linspace(t1, t2, panels + 1); h = (t2 - t1)/panels/2
    t = ((ed[:-1] + ed[1:])[:, None]/2 + h*xg[None, :]).ravel()
    return h*np.sum(f(t)*np.tile(wg, panels))
def tricomi(nu, kap, eps, xx):
    g = mp.sqrt(kap**2 - mp.mpf(nu)**2); a, b = mp.sqrt(1 + eps), mp.sqrt(1 - eps)
    lam = a*b; eta, mu, rho = nu*eps/lam, nu/lam, 2*lam*xx
    pre = mp.exp(-rho/2)*rho**g
    gg = pre*mp.hyperu(g - eta, 2*g + 1, rho)
    ff = (kap + mu)*pre*mp.hyperu(g - eta + 1, 2*g + 1, rho)
    return complex(a*(ff + gg)), complex(b*(ff - gg))

# deficiency equation eps = i: growth of the norm per decade towards the origin
for name, nu in (("76", 76*alpha), ("Zc", nuc), ("130", 130*alpha)):
    g = gam(nu)
    for kap in (-1, 1):
        sol, tmax = decaying(nu, kap, 1j, 1e-12)
        dens = lambda t: np.sum(np.abs(sol(t))**2, axis=0)
        y1, y2 = sol(0.0), sol(log(0.05))
        U1, U2 = tricomi(nu, kap, mp.mpc(0, 1), 1), tricomi(nu, kap, mp.mpc(0, 1), mp.mpf(0.05))
        assert close(y1[1]/y1[0], U1[1]/U1[0], 1e-7) and close(y2[0]/y1[0], U2[0]/U1[0], 1e-7)
        y3 = sol(log(1e-3))
        assert close((np.conj(y3[0])*y3[1]).imag,
                     glint(lambda t: np.exp(t)*dens(t), log(1e-3), tmax, 60), 1e-6)
        t0, t1, t2 = log(1e-12), log(1e-11), log(1e-10)
        rn = glint(lambda t: np.exp(t)*dens(t), t0, t1, 2)/glint(lambda t: np.exp(t)*dens(t), t1, t2, 2)
        rv = glint(dens, t0, t1, 2)/glint(dens, t1, t2, 2)
        assert close(rn, 10**(2*g - 1), 1e-4) and close(rv, 10**(2*g), 1e-4)
        print(f"E=i mc^2, Z={name}, kappa={kap:+d}: decade ratio of norm {rn:.5f}, of <1/r> {rv:.4f}")

# Z = 130: non-orthogonal eigenfunctions and the family of extensions
nu = 130*alpha; g = gam(nu)
def overlap(s1, s2):
    c = 1 + (s1 - 1)*(s2 - 1)/nu**2
    return glint(lambda t: c*np.exp((1 + s1 + s2)*t - 2*nu*np.exp(t)), -150, log(60), 300)
S = overlap(g, -g)/sqrt(overlap(g, g)*overlap(-g, -g))
assert close(S, nu*sqrt(sin(2*pi*g)/(2*pi*g)), 1e-9)
assert close(2*g*overlap(g, -g), (g - 1)/nu - (-g - 1)/nu, 1e-9)
def frobenius(kap, eps, sx, xx):
    M = np.array([[-kap, nu], [-nu, kap]]); N = np.array([[0, 1 + eps], [1 - eps, 0]])
    c = np.array([1, (sx + kap)/nu]); tot = c.copy()
    for n in range(1, 40):
        c = np.linalg.solve((sx + n)*np.eye(2) - M, N @ c)*xx
        tot = tot + c
    return tot*xx**sx
def AB_numeric(kap, eps):
    y = decaying(nu, kap, eps, 0.4)[0](log(0.5)).real
    F = np.column_stack([frobenius(kap, eps, g, 0.5), frobenius(kap, eps, -g, 0.5)])
    return np.linalg.solve(F, y)
def B_over_A(kap, eps):
    lam = sqrt(1 - eps*eps); eta, mu = nu*eps/lam, nu/lam
    return ((2*lam)**(-2*g)*G(2*g)*G(1 - g - eta)*(kap + mu + g - eta)
            / (G(-2*g)*G(1 + g - eta)*(kap + mu - g - eta)))
for kap in (-1, 1):
    for e in (-0.6, -0.2, 0.0, 0.2):
        A, B = AB_numeric(kap, e)
        assert close(B/A, B_over_A(kap, e), 1e-7)
A, B = AB_numeric(-1, g); assert abs(B/A) < 1e-8
A, B = AB_numeric(-1, -g); assert abs(A/B) < 1e-8
vals = np.array([B_over_A(-1, e) for e in np.linspace(g, -g, 201)[1:-1]])
assert np.all(vals > 0) and np.all(np.diff(vals) > 0)
assert all(B_over_A(-1, e) < 0 for e in np.linspace(-0.99, -g - 1e-3, 50))
ell = 1e-3
e_ell = brentq(lambda e: B_over_A(-1, e) - (ell/lc)**(2*g), -g + 1e-9, g, xtol=1e-14)
A, B = AB_numeric(-1, e_ell); assert close((B/A)**(1/(2*g))*lc, ell, 1e-6)
print(f"Z=130: nu = {nu:.6f}, gamma = {g:.6f}, 2gamma = {2*g:.6f}, 2gamma-1 = {2*g-1:.6f}")
print(f"Z=130: E(B=0) = {g*mc2:.1f} eV, E(A=0) = {-g*mc2:.1f} eV (rest energy included)")
print(f"Z=130: normalized overlap of these two states = {S:.6f}")
print(f"Z=130: extension l = {ell:.0e} A has lowest level E = {e_ell*mc2:.1f} eV")
print(f"Z=130: extension with E = 0 has l = {B_over_A(-1, 0.0)**(1/(2*g))*lc:.5e} A")

# shrinking nucleus
d1, d2 = ground(nu, 1e-8)[0] - g, ground(nu, 1e-10)[0] - g
pE = log(d1/d2)/log(100); assert d2 > 0 and abs(pE - 2*g) < 2e-3
print(f"Z=130: E-gamma mc^2 = {d1*mc2:.3f} eV (R=1e-8 A), {d2*mc2:.3f} eV (R=1e-10 A)")
print(f"Z=130: exponent of energy shift in R = {pE:.4f}")
J = [ground(nu, R)[2] for R in (1e-14, 1e-16, 1e-18)]
pJ = -log((J[2] - J[1])/(J[1] - J[0]))/log(100); assert abs(pJ - (2*g - 1)) < 1e-4
fin = J[0] - (J[1] - J[0])/(100**(1 - 2*g) - 1)
assert close(fin, inv_x2(nu), 1e-2)          # next term is of order R^(4 gamma-1)
for R, j in zip((1e-14, 1e-16, 1e-18), J):
    print(f"Z=130: <1/r^2> = {j/lc**2:.6e} A^-2 at R = {R:.0e} A")
print(f"Z=130: exponent of <1/r^2> in R = {pJ:.5f}")
print(f"Z=130: finite part {fin/lc**2:.4e} A^-2, continued formula {inv_x2(nu)/lc**2:.4e} A^-2")
slope = (ground(nuc, 1e-12)[2] - ground(nuc, 1e-10)[2])/log(100)
assert close(slope, 4*nuc**2, 1e-5)
print(f"Z=Zc: d<1/r^2>/d ln(1/R) = {slope/lc**2:.5e} A^-2, 4Zc^2/a0^2 = {4*Zc**2/a0**2:.5e} A^-2")

# worked example
for Z in (76, 118):
    nu = Z*alpha; g = gam(nu); m2 = inv_x2(nu)
    print(f"Z={Z} point: nu = {nu:.6f}, gamma = {g:.6f}, 2gamma-1 = {2*g-1:.6f}")
    print(f"Z={Z} point: binding = {(1-g)*mc2:.1f} eV, <1/r> = {nu/g/lc:.3f} A^-1")
    print(f"Z={Z} point: <1/r^2> = {m2/lc**2:.5e} A^-2 = {m2/alpha**2:.5e} a0^-2")
    print(f"Z={Z} point: Schroedinger 2Z^2 = {2*Z*Z/a0**2:.5e} A^-2, ratio = {m2/(2*nu*nu):.5f}")
    print(f"Z={Z} point: ratio from series to nu^4 = {float(ser.subs(n_, nu)):.5f}")
    print(f"Z={Z} point: <p^2>/hbar^2 = {nu*nu*(1+m2)/lc**2:.5e} A^-2, Z^2/a0^2 = {Z*Z/a0**2:.5e} A^-2")
    print(f"Z={Z} point: <V> = {-nu*nu/g*mc2:.1f} eV, rms V = {nu*sqrt(m2)*mc2:.1f} eV")
print(f"Z=118: pole approximation of <1/r^2> = {2*nuc**2/(sqrt(3)*alpha*(Zc-118))/lc**2:.5e} A^-2")
Rn = 7e-5
for Z in (76, 118, 130):
    nu = Z*alpha; e, m1, m2, p2, hf = ground(nu, Rn)
    assert e > gam(nu) and (Z > Zc or m2 < inv_x2(nu))
    print(f"Z={Z} sphere R={Rn:.0e} A: binding = {(1-e)*mc2:.1f} eV, <1/r^2> = {m2/lc**2:.5e} A^-2")
    print(f"Z={Z} sphere: <1/r^2>/(2Z^2/a0^2) = {m2/(2*nu*nu):.4f}, E-gamma mc^2 = {(e-gam(nu))*mc2:.1f} eV")
print("done: every assertion held")
```

It prints:

```
alpha = 0.0072973526, mc^2 = 510998.95 eV, a0 = 0.5291772 A, hbar/mc = 3.861593e-03 A
critical nu = 0.866025, critical Z = 118.6767
Z=20, R=1e-15 A: <1/r^2> shooting 2.950969e+03, formula 2.950969e+03 A^-2
Z=76, R=1e-18 A: <1/r^2> shooting 7.463590e+04, formula 7.463590e+04 A^-2
Z=100, R=1e-28 A: <1/r^2> shooting 2.842717e+05, formula 2.842717e+05 A^-2
Z=110, R=1e-43 A: <1/r^2> shooting 7.518291e+05, formula 7.518292e+05 A^-2
E=i mc^2, Z=76, kappa=-1: decade ratio of norm 4.61568, of <1/r> 46.1568
E=i mc^2, Z=76, kappa=+1: decade ratio of norm 4.61568, of <1/r> 46.1568
E=i mc^2, Z=Zc, kappa=-1: decade ratio of norm 1.00000, of <1/r> 10.0000
E=i mc^2, Z=Zc, kappa=+1: decade ratio of norm 1.00000, of <1/r> 10.0000
E=i mc^2, Z=130, kappa=-1: decade ratio of norm 0.42916, of <1/r> 4.2916
E=i mc^2, Z=130, kappa=+1: decade ratio of norm 0.42916, of <1/r> 4.2916
Z=130: nu = 0.948656, gamma = 0.316310, 2gamma = 0.632620, 2gamma-1 = -0.367380
Z=130: E(B=0) = 161634.2 eV, E(A=0) = -161634.2 eV (rest energy included)
Z=130: normalized overlap of these two states = 0.643492
Z=130: extension l = 1e-03 A has lowest level E = -48435.2 eV
Z=130: extension with E = 0 has l = 4.45355e-04 A
Z=130: E-gamma mc^2 = 64.288 eV (R=1e-8 A), 3.491 eV (R=1e-10 A)
Z=130: exponent of energy shift in R = 0.6326
Z=130: <1/r^2> = 9.568311e+09 A^-2 at R = 1e-14 A
Z=130: <1/r^2> = 5.195570e+10 A^-2 at R = 1e-16 A
Z=130: <1/r^2> = 2.820978e+11 A^-2 at R = 1e-18 A
Z=130: exponent of <1/r^2> in R = -0.36738
Z=130: finite part -1.0393e+06 A^-2, continued formula -1.0387e+06 A^-2
Z=Zc: d<1/r^2>/d ln(1/R) = 2.01182e+05 A^-2, 4Zc^2/a0^2 = 2.01182e+05 A^-2
Z=76 point: nu = 0.554599, gamma = 0.832118, 2gamma-1 = 0.664236
Z=76 point: binding = 85787.6 eV, <1/r> = 172.595 A^-1
Z=76 point: <1/r^2> = 7.46359e+04 A^-2 = 2.09002e+04 a0^-2
Z=76 point: Schroedinger 2Z^2 = 4.12529e+04 A^-2, ratio = 1.80923
Z=76 point: ratio from series to nu^4 = 1.66241
Z=76 point: <p^2>/hbar^2 = 4.35830e+04 A^-2, Z^2/a0^2 = 2.06265e+04 A^-2
Z=76 point: <V> = -188883.1 eV, rms V = 298978.0 eV
Z=118 point: nu = 0.861088, gamma = 0.508457, 2gamma-1 = 0.016913
Z=118 point: binding = 251178.1 eV, <1/r> = 438.558 A^-1
Z=118 point: <1/r^2> = 1.15641e+07 A^-2 = 3.23827e+06 a0^-2
Z=118 point: Schroedinger 2Z^2 = 9.94470e+04 A^-2, ratio = 116.28373
Z=118 point: ratio from series to nu^4 = 3.28049
Z=118 point: <p^2>/hbar^2 = 8.62416e+06 A^-2, Z^2/a0^2 = 4.97235e+04 A^-2
Z=118 point: <V> = -745179.3 eV, rms V = 5778154.6 eV
Z=118: pole approximation of <1/r^2> = 1.17615e+07 A^-2
Z=76 sphere R=7e-05 A: binding = 85751.1 eV, <1/r^2> = 7.20296e+04 A^-2
Z=76 sphere: <1/r^2>/(2Z^2/a0^2) = 1.7460, E-gamma mc^2 = 36.5 eV
Z=118 sphere R=7e-05 A: binding = 248066.9 eV, <1/r^2> = 6.14206e+05 A^-2
Z=118 sphere: <1/r^2>/(2Z^2/a0^2) = 6.1762, E-gamma mc^2 = 3111.3 eV
Z=130 sphere R=7e-05 A: binding = 332531.1 eV, <1/r^2> = 1.39634e+06 A^-2
Z=130 sphere: <1/r^2>/(2Z^2/a0^2) = 11.5685, E-gamma mc^2 = 16833.7 eV
done: every assertion held
```
